# Exact exchange and the orbital Zeeman response in g-shift calculations: test program

```python
# g shift from coupled-perturbed unrestricted SCF (atomic units inside; 1/(m c^2) = alpha^2).
# H = mu_B B.g.S, g[k,l]: field k, spin l.  beta = mu_B B, l = -i W, W = <mu|(r-O) x nabla|nu>.
# Response, per spin, U = i u:  (e_a-e_i) u_ai - cx sum_bj [(ab|ij)-(aj|bi)] u_bj = W_ai,
#   P1 = i(Cv u Co^T - transpose); cx = exact-exchange fraction; cx = 0 gives u = W/(e_a-e_i).
# dg = RMC + GC + OZ/SO:  RMC = -alpha^2 tr(Ps T)/S,  Ps = Pa - Pb,
#   GC_kl = alpha^2/(2S) (delta_kl tr Th - Th_kl), Th_ab = spin-weighted <d_a V (r-O)_b>,
#   OZ/SO_kl = sum_spin tr(F_l P1_k)/S, F = derivative of the Breit-Pauli spin-orbit energy,
#   F = (i alpha^2/2)[s(Y + J[Pa+Pb]) + J[Ps] - 3 s (K1+K2)[P_spin]], Y = int V grad mu x grad nu.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.integrate import cumulative_trapezoid, trapezoid
from pyscf import gto, scf, dft

al = sc.fine_structure
a2 = al**2
ge = abs(sc.value('electron g factor'))
muB = sc.value('Bohr magneton')*1e3          # erg/G
Eh = sc.value('Hartree energy')*1e7          # erg
ppm, S, spins = 1e6, 0.5, (0.5, -0.5)
ni = dft.numint.NumInt()
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
cyc = [(1, 2), (2, 0), (0, 1)]

def long_radial(n, *args, **kwargs):
    # Treutler-Ahlrichs M4 mapping, stretched so that very diffuse functions are covered
    xi, step = 2.5, np.pi/(n + 1)
    t = step*np.arange(1, n + 1); x = np.cos(t)
    pre, lg = xi/np.log(2)*(1 + x)**0.6, np.log(2/(1 - x))
    r, dr = pre*lg, step*np.sin(t)*pre*(0.6*lg/(1 + x) + 1/(1 - x))
    return r[::-1].copy(), dr[::-1].copy()

class System:
    def __init__(s, mol, grid, two=True):
        s.mol, s.n = mol, mol.nao
        s.S, s.T = mol.intor('int1e_ovlp'), mol.intor('int1e_kin')
        s.h = s.T + mol.intor('int1e_nuc')
        s.grids = dft.gen_grid.Grids(mol); s.grids.atom_grid = grid
        s.grids.radi_method = long_radial; s.grids.build()
        keep = s.grids.weights != 0
        s.r, s.w = np.ascontiguousarray(s.grids.coords[keep]), s.grids.weights[keep]
        s.ao = np.ascontiguousarray(dft.numint.eval_ao(mol, s.r, deriv=1))
        s.ao2 = s.ao.reshape(-1, s.n)
        if two:
            n = s.n
            s.eri = mol.intor('int2e').reshape(n, n, n, n)
            s.eJ = s.eri.reshape(n*n, n*n)
            s.eK = np.ascontiguousarray(s.eri.transpose(0, 3, 1, 2)).reshape(n*n, n*n)
            s.Vg = np.ascontiguousarray(mol.intor('int1e_grids', grids=s.r))

def lin(M, P):
    v = M @ P.real.ravel()
    if np.iscomplexobj(P):
        v = v + 1j*(M @ P.imag.ravel())
    return v.reshape(P.shape)

def fields(s, C):   # (rho, grad rho, tau) and paramagnetic current from complex orbitals
    psi = s.ao2 @ C.real
    if np.iscomplexobj(C):
        psi = psi + 1j*(s.ao2 @ C.imag)
    psi = psi.reshape(4, len(s.w), -1)
    d = (psi[0].conj()*psi).sum(2)
    tau = 0.5*(abs(psi[1:])**2).sum((0, 2))
    return np.vstack([d[:1].real, 2*d[1:].real, tau[None]]), d[1:].imag

def xc_part(s, xc, occ):
    nv = 5 if xc == 'TPSS' else 4
    rho = np.array([fields(s, C)[0][:nv] for C in occ])
    exc, v = ni.eval_xc_eff(xc, rho, deriv=1)[:2]
    V = []
    for vs in v:
        wv = vs*s.w
        aw = 0.5*wv[0][:, None]*s.ao[0] + sum(wv[a][:, None]*s.ao[a] for a in (1, 2, 3))
        M = s.ao[0].T @ aw; M = M + M.T
        if nv == 5:
            M = M + 0.5*sum(s.ao[a].T @ (wv[4][:, None]*s.ao[a]) for a in (1, 2, 3))
        V.append(M)
    return (s.w*exc*(rho[0, 0] + rho[1, 0])).sum(), V

def cx_of(xc):
    return 1.0 if xc == 'HF' else ni.hybrid_coeff(xc, spin=1)

def run_scf(s, xc, occ, dh=(0, 0)):
    tol = 1e-11 if xc == 'HF' else 1e-9
    cx, hist, no = cx_of(xc), [], s.mol.nelec
    for it in range(60):
        P = [C @ C.conj().T for C in occ]
        J = lin(s.eJ, P[0] + P[1])
        Vx = (0, 0) if xc == 'HF' else xc_part(s, xc, occ)[1]
        F = np.array([s.h + dh[i] + J - cx*lin(s.eK, P[i]) + Vx[i] for i in (0, 1)])
        e = np.concatenate([(F[i]@P[i]@s.S - s.S@P[i]@F[i]).ravel() for i in (0, 1)])
        err = abs(e).max()
        if err < tol:
            break
        e = np.concatenate([e.real, e.imag]); Fx = F
        if hist:
            D = np.array([x[0] - e for x in hist]).T
            nr = np.linalg.norm(D, axis=0) + 1e-300
            c = np.linalg.lstsq(D/nr, -e, rcond=1e-10)[0]/nr
            Fx = F + sum(ci*(x[1] - F) for ci, x in zip(c, hist))
        hist = (hist + [(e, F)])[-9:]
        occ = [eigh(Fx[i], s.S)[1][:, :no[i]] for i in (0, 1)]
    assert err < 20*tol
    return [eigh(F[i], s.S) + (no[i],) for i in (0, 1)]

def occs(sol): return [C[:, :n] for e, C, n in sol]
def dms(sol): return [C @ C.conj().T for C in occs(sol)]

def guess(s):
    P = np.asarray(scf.hf.init_guess_by_minao(s.mol))
    C = eigh(s.h + lin(s.eJ, P) - 0.5*lin(s.eK, P), s.S)[1]
    return [C[:, :n] for n in s.mol.nelec]

def response(s, sol, cx, W):
    P1, low, diag = [], np.inf, 0.0
    for e, C, n in sol:
        Co, Cv = C[:, :n], C[:, n:]
        de = (e[n:, None] - e[None, :n]).ravel()
        w = np.array([(Cv.T @ Wk @ Co).ravel() for Wk in W])
        if cx:
            vvoo = np.einsum('pqrs,pa,qb,ri,sj->aibj', s.eri, Cv, Cv, Co, Co, optimize=True)
            vovo = np.einsum('pqrs,pa,qj,rb,si->aibj', s.eri, Cv, Co, Cv, Co, optimize=True)
            M = np.diag(de) - cx*(vvoo - vovo).reshape(de.size, -1)
            u = np.linalg.solve(M, w.T).T; low = min(low, np.linalg.eigvalsh(M)[0])
        else:
            u = w/de; low = min(low, de.min())
        diag += (de*u[0]**2).sum()
        X = np.array([Cv @ uk.reshape(-1, n) @ Co.T for uk in u])
        P1.append(1j*(X - X.transpose(0, 2, 1)))
    return P1, low, diag

def raw_W(mol, O):
    with mol.with_common_orig(O):
        return mol.intor('int1e_cg_irxp', comp=3)

def raw_Y(mol, atoms):
    Y = 0
    for A in atoms:
        with mol.with_rinv_origin(mol.atom_coord(A)):
            Y = Y - mol.atom_charge(A)*mol.intor('int1e_prinvxp', comp=3)
    return Y

def dens4(s, P):
    F0 = s.ao[0] @ P
    return np.array([1, 2, 2, 2])[:, None]*(F0*s.ao).sum(2)

def q_one(s, Ps, atoms):     # V rho and V grad rho, spin weighted, nuclear potential
    V = sum(-s.mol.atom_charge(A)/np.linalg.norm(s.r - s.mol.atom_coord(A), axis=1) for A in atoms)
    return 0.5*V*dens4(s, Ps)

def q_two(s, P):             # the same for the electron-electron potential
    Pt, Ps = P[0] + P[1], P[0] - P[1]
    VH = lambda D: s.Vg.reshape(len(s.w), -1) @ D.ravel()
    q = 0.5*VH(Pt)*dens4(s, Ps) + VH(Ps)*dens4(s, Pt)
    for sp, D in zip(spins, P):
        F = (s.ao2 @ D).reshape(s.ao.shape)
        Wg = np.einsum('gkl,gk->gl', s.Vg, F[0])
        q = q - 3*sp*np.array([1, 2, 2, 2])[:, None]*(Wg*F).sum(2)
    return q

def gc(s, q, O):
    Th = -np.eye(3)*(s.w*q[0]).sum() - (q[1:]*s.w) @ (s.r - O)
    return a2/(2*S)*(np.eye(3)*np.trace(Th) - Th)

def para(F, P1):
    return sum(np.einsum('lmn,knm->kl', f, p).real for f, p in zip(F, P1))/S

# ---- LiF anion; library sign conventions are fixed, and the integrals tested, by quadrature
R = 1.60
mol = gto.M(atom=f'Li 0 0 0; F 0 0 {R}', basis='6-31+g', charge=-1, spin=1, verbose=0)
s = System(mol, (70, 194)); n = s.n
fine = System(mol, (80, 434), False)
Z = mol.atom_charges(); O0 = Z @ mol.atom_coords()/Z.sum()
def quad_cross(v):           # int mu (v x grad nu) on the fine grid
    return np.array([fine.ao[0].T @ ((fine.w*v[j])[:, None]*fine.ao[k+1] - (fine.w*v[k])[:, None]*fine.ao[j+1])
                     for j, k in cyc])
def orient(library, quadrature):
    sg = np.sign((library*quadrature).sum())
    assert abs(sg*library - quadrature).max() < 1e-3*abs(library).max()
    return sg
gradV = sum(Z[A]*(fine.r - c).T/np.linalg.norm(fine.r - c, axis=1)**3 for A, c in enumerate(mol.atom_coords()))
sW = orient(raw_W(mol, O0), quad_cross((fine.r - O0).T))
sY = orient(raw_Y(mol, (0, 1)), -quad_cross(gradV))
del fine, gradV
W, Y = sW*raw_W(mol, O0), sY*raw_Y(mol, (0, 1))
hf = run_scf(s, 'HF', guess(s))
Pt = sum(dms(hf)); wV = s.w*(s.Vg.reshape(-1, n*n) @ Pt.ravel())
nel = (s.w*dens4(s, Pt)[0]).sum()
assert abs(nel - mol.nelectron) < 1e-3
X = np.array([s.ao[j+1].T @ (wV[:, None]*s.ao[k+1]) for j, k in cyc])
G = mol.intor('int2e_p1vxp1', comp=3).reshape(3, n, n, n, n)
G = G*orient(np.einsum('xmnkl,lk->xmn', G, Pt), X - X.transpose(0, 2, 1))

def so_fock(P):
    J = lambda D: (G.reshape(-1, n*n) @ D.ravel()).reshape(3, n, n)
    Jt, Js = J(P[0] + P[1]), J(P[0] - P[1])
    F1 = [0.5j*a2*sp*Y for sp in spins]
    F2 = [0.5j*a2*(sp*Jt + Js - 3*sp*(np.einsum('xmnkl,nk->xml', G, D)
          + np.einsum('xmnkl,lm->xkn', G, D))) for sp, D in zip(spins, P)]
    return F1, F2

def so_energy(occ, l):   # expectation value of the full operator over two-component spin orbitals
    C = np.hstack(occ); vec = np.linalg.eigh(pauli[l])[1]
    chi = np.array([vec[:, 1]]*occ[0].shape[1] + [vec[:, 0]]*occ[1].shape[1])
    sm = 0.5*np.einsum('ia,mab,jb->mij', chi.conj(), pauli, chi); ov = chi.conj() @ chi.T
    g = G
    for c in (C.conj(), C, C.conj(), C):
        g = np.tensordot(g, c, axes=(1, 0))
    E = np.einsum('xmn,mi,ni,xii->', Y, C.conj(), C, sm)
    E += np.einsum('xiijj,xii,jj->', g, sm, ov) + 2*np.einsum('xiijj,ii,xjj->', g, ov, sm)
    E -= np.einsum('xijji,xij,ji->', g, sm, ov) + 2*np.einsum('xijji,ij,xji->', g, ov, sm)
    return (0.5j*a2*E).real

beta = 1.5e-4    # finite-field error is of relative order (beta u)^2, well below 1e-3
print(f"alpha^2 = E_h/(m c^2) = {a2*ppm:.4f} ppm; g_e = {ge:.8f}; mu_B = {muB:.6e} erg/G")
print(f"LiF-: R = {R:.2f} angstrom, 6-31+G, {n} AOs, (Na,Nb) = {mol.nelec}")
print(f"working grid: {len(s.w)} points, UHF electrons on grid = {nel:.5f}")
print(f"origin (nuclear charge centre) = {O0[2]*sc.value('Bohr radius')*1e10:.4f} angstrom from Li")
print(f"finite field mu_B B = {beta:.1e} hartree, B = {beta*Eh/muB:.4e} G")
ip = mol.intor('int2e_ip1', comp=3).reshape(3, n, n, n, n)
res = {}
for xc in ('HF', 'PBE', 'TPSS', 'PBE0'):
    sol = hf if xc == 'HF' else run_scf(s, xc, occs(hf))
    P, cx = dms(sol), cx_of(xc)
    if xc != 'HF':
        Ex, Vx = xc_part(s, xc, occs(sol)); ref = ni.nr_uks(mol, s.grids, xc, np.array(P))
        assert abs(Ex - ref[1]) < 1e-6 and abs(np.array(Vx) - ref[2]).max() < 1e-5
    P1, low, diag = response(s, sol, cx, W); P1u = response(s, sol, 0, W)[0]
    assert low > 0
    F1, F2 = so_fock(P); F = [a + b for a, b in zip(F1, F2)]
    oz, ozu = para(F, P1), para(F, P1u)
    ff = run_scf(s, xc, occs(sol), (-1j*beta*W[0],)*2)
    dP = np.array(dms(ff)).imag/beta
    dev = lambda Q: abs(dP - np.array([p[0].imag for p in Q])).max()/abs(dP).max()
    assert dev(P1) < 1e-3
    if cx:
        assert dev(P1u) > 2e-2
    ozff = so_energy(occs(ff), 0)/(beta*S)
    assert abs(ozff - oz[0, 0]) < 1e-3*abs(oz[0, 0]) + 1e-7
    assert abs(oz[2, 2]) < 1e-9 and abs(oz[0, 0] - oz[1, 1]) < 1e-9
    q1, q2 = q_one(s, P[0] - P[1], (0, 1)), q_two(s, P)
    dd = lambda A, B: 2*np.einsum('xmnkl,mn,kl->x', ip, A, B, optimize=True)
    ana = dd((P[0]-P[1])/2, P[0]+P[1]) + dd(P[0]+P[1], P[0]-P[1]) - sum(
        6*sp*np.einsum('xmnkl,ml,nk->x', ip, D, D, optimize=True) for sp, D in zip(spins, P))
    assert abs(ana - q2[1:] @ s.w).max() < 2e-3      # grid error, 0.1 ppm per bohr
    rmc = -a2/S*((P[0] - P[1])*s.T).sum()
    g1, g2 = gc(s, q1, O0), gc(s, q2, O0)
    tot = rmc*np.eye(3) + g1 + g2 + oz
    oa, ob = occs(sol); s2 = S*(S+1) + ob.shape[1] - ((oa.T @ s.S @ ob)**2).sum()
    res[xc] = dict(sol=sol, ff=ff, P1=P1, F=F, q=q1+q2, rmc=rmc, tot=tot, oz=oz, diag=diag)
    na = mol.nelec[0]
    print(f"[{xc}] cx = {cx:.2f}, <S^2> = {s2:.4f}, e(SOMO) = {sol[0][0][na-1]:.4f}, e(LUMO a) = {sol[0][0][na]:.4f} hartree")
    print(f"  lowest response eigenvalue {low:.4f} hartree; P1 vs finite field: CP {dev(P1):.1e}, uncoupled {dev(P1u):.1e}")
    print(f"  RMC {rmc*ppm:.2f}; GC1e perp {g1[0,0]*ppm:.2f} par {g1[2,2]*ppm:.2f}; GC2e perp {g2[0,0]*ppm:.2f} par {g2[2,2]*ppm:.2f} ppm")
    print(f"  OZ/SO perp: 1e {para(F1,P1)[0,0]*ppm:.2f}, 2e {para(F2,P1)[0,0]*ppm:.2f}; alpha {para(F[:1],P1[:1])[0,0]*ppm:.2f}, beta {para(F[1:],P1[1:])[0,0]*ppm:.2f} ppm")
    print(f"  OZ/SO perp: CP {oz[0,0]*ppm:.2f}, finite field {ozff*ppm:.2f}, uncoupled {ozu[0,0]*ppm:.2f} ppm")
    print(f"  total dg perp {tot[0,0]*ppm:.2f}, par {tot[2,2]*ppm:.2f} ppm; g perp {ge+tot[0,0]:.6f}, par {ge+tot[2,2]:.6f}")

# ---- order of the field dependence, spin decoupling and interchange (UHF)
h = res['HF']; f2 = run_scf(s, 'HF', occs(hf), (-2j*beta*W[0],)*2)
A0, A1, A2 = [fields(s, occs(x)[0]) for x in (hf, h['ff'], f2)]
nrm = lambda x: (abs(s.w)*abs(x)).sum()
rr, rt = [nrm(A2[0][i] - A0[0][i])/nrm(A1[0][i] - A0[0][i]) for i in (0, 4)]
rj = nrm(A2[1])/nrm(A1[1])
assert abs(rr - 4) < 0.05 and abs(rt - 4) < 0.05 and abs(rj - 2) < 0.01
print(f"UHF growth on doubling B: rho {rr:.3f}, tau {rt:.3f}, current {rj:.3f}")
Jn, Kn = abs(lin(s.eJ, h['P1'][0][0])).max(), abs(lin(s.eK, h['P1'][0][0])).max()
assert Jn < 1e-10 and Kn > 1e-2
print(f"UHF alpha: max|J[P1]| = {Jn:.1e}, max|K[P1]| = {Kn:.4f} (per unit mu_B B)")
Pa, Pb = dms(run_scf(s, 'HF', occs(hf), (-1j*beta*W[0], 0j*W[0])))
assert abs(Pb.imag).max() < 1e-9 and abs(Pa.imag/beta - h['P1'][0][0].imag).max() < 1e-3*abs(Pa.imag/beta).max()
print(f"field on alpha only: max|Im Pa| = {abs(Pa.imag).max():.2e}, max|Im Pb| = {abs(Pb.imag).max():.1e}")
Pso = sum(dms(run_scf(s, 'HF', occs(hf), (h['F'][0][0], h['F'][1][0]))))
lx = np.einsum('mn,nm->', -1j*W[0], Pso).real
assert abs(lx/S - h['oz'][0, 0]) < 1e-3*abs(lx/S) + 2e-8
print(f"UHF with spin-orbit on, B = 0: <l_x>/S = {lx/S*ppm:.2f} ppm")

# ---- current-dependent tau gives a nonzero second-order term (TPSS)
t = res['TPSS']; fl = [fields(s, C) for C in occs(t['ff'])]
rho = np.array([x[0] for x in fl]); rhoj = rho.copy()
for i in (0, 1):
    rhoj[i, 4] -= (fl[i][1]**2).sum(0)/(2*np.maximum(rho[i, 0], 1e-30))
e0, v0 = ni.eval_xc_eff('TPSS', rho, deriv=1)[:2]; e1 = ni.eval_xc_eff('TPSS', rhoj, deriv=1)[0]
dE = (s.w*(e1 - e0)*(rho[0, 0] + rho[1, 0])).sum()/beta**2
j1 = [((s.ao[0] @ p[0].imag.T)*s.ao[1:]).sum(2) for p in t['P1']]
pred = sum(-0.5*(s.w*v0[i, 4]*(j1[i]**2).sum(0)/np.maximum(rho[i, 0], 1e-30)).sum() for i in (0, 1))
assert abs(dE - pred) < 1e-2*abs(pred) and abs(pred) > 1e-4*t['diag']
print(f"TPSS current term/beta^2: direct {dE:.4f}, kernel {pred:.4f}; sum de u^2 = {t['diag']:.4f} 1/hartree")

# ---- origin dependence and resonance fields (PBE0)
p = res['PBE0']
for A in (0, 1):
    O = mol.atom_coord(A)
    o = para(p['F'], response(s, p['sol'], cx_of('PBE0'), sW*raw_W(mol, O))[0])[0, 0]; c = gc(s, p['q'], O)[0, 0]
    print(f"PBE0 origin at {mol.atom_symbol(A)}: GC perp {c*ppm:.2f}, OZ/SO perp {o*ppm:.2f}, total perp {(p['rmc']+c+o)*ppm:.2f} ppm")
nu = 9.5e9
Be, Bp, Bz = [sc.h*1e7*nu/(muB*g) for g in (ge, ge + p['tot'][0, 0], ge + p['tot'][2, 2])]
print(f"nu = {nu/1e9:.1f} GHz: B(free) = {Be:.3f} G = {Be/10:.4f} mT")
print(f"PBE0: B perp = {Bp:.3f} G = {Bp/10:.4f} mT, B par = {Bz:.3f} G = {Bz/10:.4f} mT")

# ---- hydrogen atom: RMC + GC against the Dirac 1s spinor
shell = lambda l, k0, k1, a, b: [[l, [a*b**k, 1.0]] for k in range(k0, k1)]
sh = System(gto.M(atom='H 0 0 0', basis={'H': shell(0, 0, 12, 0.05, 2.5)}, spin=1, verbose=0), (75, 50), False)
c0 = eigh(sh.h, sh.S)[1][:, :1]; Ph = c0 @ c0.T
rH, gH = -a2/S*(Ph*sh.T).sum(), gc(sh, q_one(sh, Ph, (0,)), np.zeros(3))[2, 2]
gam = np.sqrt(1 - a2); ratio = al/(1 + gam)
mom = lambda k: float(mp.quad(lambda r: r**(2*float(gam) + k)*mp.exp(-2*r), [0, 1, 5, 15, mp.inf]))
xs, ws = np.polynomial.legendre.leggauss(6); ang = 0
for x, wx in zip(xs, ws):
    rh = np.array([np.sqrt(1 - x*x), 0, x]); Av = 0.5*np.cross([0, 0, 1], rh)
    ang += wx/2*2*(np.tensordot(Av, pauli, 1) @ (1j*ratio*np.tensordot(rh, pauli, 1)))[0, 0].real
gD = ang*mom(1)/((1 + ratio**2)*mom(0))/(al/4) - 2
assert abs(rH + gH - gD) < 1e-3*abs(gD)
print(f"H atom: RMC {rH*ppm:.3f}, GC {gH*ppm:.3f}, sum {(rH+gH)*ppm:.3f}, Dirac g-2 {gD*ppm:.3f} ppm")

# ---- Li atom: two-electron GC against radial fields from Gauss's law
sl = System(gto.M(atom='Li 0 0 0', basis={'Li': shell(0, 0, 11, 0.02, 2.7)}, spin=1, verbose=0), (75, 50))
li = run_scf(sl, 'HF', guess(sl)); g2L = gc(sl, q_two(sl, dms(li)), np.zeros(3))[2, 2]
x = np.linspace(-12, 4.5, 30001); r = np.exp(x)
phi = (dft.numint.eval_ao(sl.mol, np.ascontiguousarray(np.outer(r, [0, 0, 1.0]))) @ np.hstack(occs(li))).T
def rdv(i, j, k, l):
    Q = cumulative_trapezoid(4*np.pi*r**3*phi[k]*phi[l], x, initial=0)
    return trapezoid(-Q/r*phi[i]*phi[j]*4*np.pi*r**3, x)
sz = [0.5, 0.5, -0.5]
tr = sum((sz[i] + 2*sz[j])*(rdv(i, i, j, j) - (sz[i] == sz[j])*rdv(i, j, j, i)) for i in range(3) for j in range(3))
g2R = a2/(2*S)*2/3*tr
assert abs(g2L - g2R) < 1e-4*abs(g2R)
print(f"Li atom UHF GC2e: grid {g2L*ppm:.4f}, radial Gauss law {g2R*ppm:.4f} ppm")

# ---- H2+ with spin-orbit from one nucleus: origin shifts of GC and OZ/SO cancel (basis-limited)
bas = shell(0, 0, 11, 0.05, 2.5) + shell(1, 0, 9, 0.05, 2.5) + shell(2, 1, 6, 0.05, 2.5)
m2 = gto.M(atom='H 0 0 0; H 0 0 2.0', unit='bohr', basis={'H': bas}, charge=1, spin=1, verbose=0)
s2y = System(m2, (60, 194), False); e2, C2 = eigh(s2y.h, s2y.S)
q = q_one(s2y, np.outer(C2[:, 0], C2[:, 0]), (0,)); F2 = [0.25j*a2*sY*raw_Y(m2, (0,))]
d = np.array([0.7, 0.3, 0.5])
oz2 = lambda O: para(F2, response(s2y, [(e2, C2, 1)], 0, sW*raw_W(m2, O))[0])
dG, dO = gc(s2y, q, d) - gc(s2y, q, 0*d), oz2(d) - oz2(0*d)
assert abs(dG + dO).max() < 2e-2*abs(dG).max() and abs(dG).max() > 1e-6
print(f"H2+ R = 2.0 bohr, origin shift {d} bohr, {m2.nao} AOs")
print(f"  xx: dGC {dG[0,0]*ppm:.3f}, dOZ/SO {dO[0,0]*ppm:.3f}; zx: dGC {dG[2,0]*ppm:.3f}, dOZ/SO {dO[2,0]*ppm:.3f} ppm")
print(f"  largest residue / largest shift = {abs(dG+dO).max()/abs(dG).max():.1e}")
print("all good")
```

It prints:

```
alpha^2 = E_h/(m c^2) = 53.2514 ppm; g_e = 2.00231930; mu_B = 9.274010e-21 erg/G
LiF-: R = 1.60 angstrom, 6-31+G, 26 AOs, (Na,Nb) = (7, 6)
working grid: 19054 points, UHF electrons on grid = 12.99992
origin (nuclear charge centre) = 1.2000 angstrom from Li
finite field mu_B B = 1.5e-04 hartree, B = 7.0516e+05 G
[HF] cx = 1.00, <S^2> = 0.7501, e(SOMO) = -0.0145, e(LUMO a) = 0.0877 hartree
  lowest response eigenvalue 0.0302 hartree; P1 vs finite field: CP 1.5e-05, uncoupled 7.4e-01
  RMC -5.21; GC1e perp 36.47 par 19.59; GC2e perp -33.98 par -18.71 ppm
  OZ/SO perp: 1e -295.21, 2e 115.77; alpha -422.40, beta 242.96 ppm
  OZ/SO perp: CP -179.44, finite field -179.44, uncoupled -35.44 ppm
  total dg perp -182.16, par -4.33 ppm; g perp 2.002137, par 2.002315
[PBE] cx = 0.00, <S^2> = 0.7502, e(SOMO) = 0.0352, e(LUMO a) = 0.0617 hartree
  lowest response eigenvalue 0.0265 hartree; P1 vs finite field: CP 2.4e-05, uncoupled 2.4e-05
  RMC -7.21; GC1e perp 38.85 par 21.02; GC2e perp -36.03 par -20.21 ppm
  OZ/SO perp: 1e -481.27, 2e 181.31; alpha -737.88, beta 437.92 ppm
  OZ/SO perp: CP -299.96, finite field -299.96, uncoupled -299.96 ppm
  total dg perp -304.36, par -6.40 ppm; g perp 2.002015, par 2.002313
[TPSS] cx = 0.00, <S^2> = 0.7501, e(SOMO) = 0.0376, e(LUMO a) = 0.0640 hartree
  lowest response eigenvalue 0.0264 hartree; P1 vs finite field: CP 2.6e-05, uncoupled 2.6e-05
  RMC -10.55; GC1e perp 40.21 par 22.48; GC2e perp -37.28 par -21.21 ppm
  OZ/SO perp: 1e -313.94, 2e 123.99; alpha -648.73, beta 458.79 ppm
  OZ/SO perp: CP -189.94, finite field -189.94, uncoupled -189.94 ppm
  total dg perp -197.56, par -9.28 ppm; g perp 2.002122, par 2.002310
[PBE0] cx = 0.25, <S^2> = 0.7501, e(SOMO) = 0.0210, e(LUMO a) = 0.0684 hartree
  lowest response eigenvalue 0.0289 hartree; P1 vs finite field: CP 1.8e-05, uncoupled 4.2e-01
  RMC -7.57; GC1e perp 38.95 par 21.10; GC2e perp -36.12 par -20.13 ppm
  OZ/SO perp: 1e -391.11, 2e 150.21; alpha -613.08, beta 372.18 ppm
  OZ/SO perp: CP -240.90, finite field -240.90, uncoupled -134.44 ppm
  total dg perp -245.64, par -6.61 ppm; g perp 2.002074, par 2.002313
UHF growth on doubling B: rho 4.000, tau 4.000, current 2.000
UHF alpha: max|J[P1]| = 1.1e-16, max|K[P1]| = 1.2139 (per unit mu_B B)
field on alpha only: max|Im Pa| = 1.62e-03, max|Im Pb| = 4.9e-19
UHF with spin-orbit on, B = 0: <l_x>/S = -179.44 ppm
TPSS current term/beta^2: direct 0.1138, kernel 0.1138; sum de u^2 = 17.2619 1/hartree
PBE0 origin at Li: GC perp -23.63, OZ/SO perp -235.26, total perp -266.46 ppm
PBE0 origin at F: GC perp 11.65, OZ/SO perp -242.78, total perp -238.70 ppm
nu = 9.5 GHz: B(free) = 3389.836 G = 338.9836 mT
PBE0: B perp = 3390.252 G = 339.0252 mT, B par = 3389.848 G = 338.9848 mT
H atom: RMC -53.251, GC 17.750, sum -35.501, Dirac g-2 -35.501 ppm
Li atom UHF GC2e: grid -11.3589, radial Gauss law -11.3589 ppm
H2+ R = 2.0 bohr, origin shift [0.7 0.3 0.5] bohr, 126 AOs
  xx: dGC -3.332, dOZ/SO 3.327; zx: dGC 4.664, dOZ/SO -4.658 ppm
  largest residue / largest shift = 1.3e-03
all good
```
